Acceptor kinks and band bending on n-type GaAs(001)-2x4

**1. Definitions and conventions**

Let z be the depth below the surface. U(z) is the energy of the conduction-band edge measured from its value deep in the crystal, so U(∞) = 0 and U(0) = V. The band bending V is positive when the bands rise towards the surface.

N_D is the density of ionised donors, n(z) the density of conduction electrons, ε the static permittivity and e > 0 the elementary charge. N_s is the number of electrons per area held by the surface. V and all other energies are quoted in eV.

The model has uniform donors, a laterally averaged surface charge, one parabolic conduction band and no holes. Electrons interact through the mean electrostatic potential. The crystal with its surface is neutral, with no field outside.

The example is n-type GaAs at 300 K with N_D = 1×10¹⁹ cm⁻³ and V = 0.7 eV. Rough typical material values are used: relative permittivity 12.9, electron mass 0.067 free-electron masses, lattice constant a = 0.565 nm and gap 1.42 eV.

**2. How a kink could be an acceptor**

The 2x4 cell considered here is the beta2 structure. It has two As dimers on top and a trench where a row of second-layer Ga atoms is missing. A third As dimer lies at the bottom of the trench.

A bond between Ga and As receives 3/4 electron from Ga and 5/4 from As, which makes the required 2. Only the other orbitals need counting. The two As atoms of a dimer have four such orbitals, which bring 4 × 5/4 = 5 electrons. The dimer bond takes 2 and the two lone pairs take 4, so each dimer lacks one electron and the three dimers lack 3. The cell also has four Ga dangling orbitals, each bringing 3/4 electron. Left empty, they release 3 electrons. The perfect cell balances and holds no donor charge.

Now let the trench shift sideways by one surface lattice spacing, and later shift back. This makes two kinks. Each top dimer keeps its four Ga neighbours. Consider a trench segment with an even number L of missing Ga atoms. Each missing atom leaves two open As orbitals, so there are 2L orbitals with 5L/2 electrons. If dimers form over alternate missing sites, L/2 bonds take L electrons and the L remaining orbitals take 2L. The shortage is

3L − 5L/2 = L/2.

A straight trench has one dimer per two missing atoms, each lacking one electron, so its shortage is also L/2. The pair of kinks is neutral: a sideways shift that keeps the dimer pairing along the trench in phase does not create an acceptor. A shift combined with a slip of that pairing by one row is a different defect and is not covered by this count.

If one trench dimer stays unformed, a bond holding 2 electrons is replaced by two lone pairs holding 4. The pair of kinks then accepts 2 electrons, or one per kink on average. This is one possible realisation of single-electron acceptor kinks, not a proof that real kinks bond this way. An unformed dimer in a straight trench would accept the same 2 electrons, so the counting does not explain why such a defect should sit at a kink. Below, the capacity of one electron per kink is a premise, as is a level low enough to be filled. A third premise is that no other surface defect holds charge. The required kink density is then at least N_s, with equality when every kink is charged.

**3. Leading order: full depletion**

An electron has potential energy U = −eφ, where φ is the electrostatic potential. Poisson's equation, φ″ = −e(N_D − n)/ε, becomes

U″ = e²(N_D − n)/ε.  (1)

At leading order, electrons are absent from 0 < z < W and neutralise the donors beyond W. With U(W) = U′(W) = 0, two integrations give

U(z) = e²N_D(W − z)²/(2ε).

Setting z = 0 gives V = e²N_D W²/(2ε). The surface holds the electrons missing from the depleted layer, so N_s = N_D W. Eliminating W,

N₀ = √(2εN_D V)/e.  (2)

In SI units, V/e = 0.7 V and N_D = 10²⁵ m⁻³, hence

N₀ = √[2 × 12.9 × 8.854×10⁻¹² × 10²⁵ × 0.7 / 1.602×10⁻¹⁹] m⁻²
= 9.99×10¹⁶ m⁻² = 9.99×10¹² cm⁻².

This is the estimate of about 10¹³ kinks per cm². The depletion width is W = N₀/N_D = 9.99 nm.

**4. The first correction: electron pressure**

The edge of the electron gas is not sharp. Its effect on N_s can be found without solving for the profile. Neutrality and (1) give

N_s = ∫₀^∞ (N_D − n) dz = (ε/e²)[U′(∞) − U′(0)] = −εU′(0)/e²,  (3)

because the field vanishes in the bulk. Next multiply (1) by U′ and integrate from 0 to ∞. The left side is

∫₀^∞ U′U″ dz = −[U′(0)]²/2.

The donor term on the right is (e²/ε)N_D[U(∞) − U(0)] = −(e²/ε)N_D V.

For the electron term, let μ be the bulk Fermi level measured from the bulk band edge. Locally the gas has chemical potential μ − U. At fixed temperature its pressure P obeys dP/dμ = n, so dP/dz = −nU′. Therefore

−∫₀^∞ nU′ dz = P_b − P_s,

where b and s denote bulk and surface. Collecting terms and changing sign,

[U′(0)]²/2 = (e²/ε)(N_D V − P_b + P_s).

Squaring (3) and inserting this result gives

N_s² = (2ε/e²)(N_D V − P_b + P_s).  (4)

When the surface is strongly depleted, P_s can be dropped. Since the bulk electron density equals N_D, define

η = P_b/(N_D V).

Then

N_s = N₀√(1 − η) = N₀(1 − η/2 − η²/8 − …).  (5)

The sign can be understood from the shape of the electron edge. Multiplying (1) by z and integrating by parts gives V = (e²/ε)∫₀^∞ z(N_D − n) dz, so a donor left without its electron adds more bending the deeper it lies. Full depletion packs these bare donors as close to the surface as possible. A smooth edge neutralises some donors inside W and bares others beyond it. The bare donors then lie deeper on average, and fewer are needed for the same V.

**5. Size of the correction**

For a dilute gas P = nkT, so η = kT/V. At 300 K, kT = 0.0259 eV and η/2 is about 2 per cent at this bending.

For a cold degenerate gas, n is proportional to μ^(3/2). Integrating dP/dμ = n from zero to the Fermi energy E_F gives P = (2/5)nE_F. At the example's density,

E_F = ħ²(3π²N_D)^(2/3)/(2m) = 0.253 eV,

where m is the electron mass in the crystal, so P/n = 0.101 eV. The example is therefore degenerate. Numerical Fermi–Dirac integrals at 300 K give μ = 0.250 eV and P_b/N_D = 0.1053 eV. Hence

η = 0.1053/0.700 = 0.150.

The first correction in (5) gives

N_s ≈ 9.99×10¹² × (1 − 0.075) cm⁻² = 9.24×10¹² cm⁻².

The square root itself gives 9.21×10¹² cm⁻², so higher terms change the result by about 0.3 per cent. The surface Fermi level lies 0.700 − 0.250 = 0.450 eV below the band edge, many times kT, which justifies dropping P_s in the local gas model.

**6. Does the electron wavelength spoil the result?**

The Fermi wavelength, 2π/(3π²N_D)^(1/3) = 9.4 nm, is close to the depletion width. The local relation between n and U is then doubtful, but the pressure argument has a quantum form. For a real stationary wavefunction ψ(z) of energy E, define its momentum flux

Π = (ħ²/2m)(ψ′² − ψψ″).

Differentiation gives

Π′ = (ħ²/2m)(ψ′ψ″ − ψψ‴).

The Schrödinger equation gives ψ″ = (2m/ħ²)(U − E)ψ, and therefore ψ‴ = (2m/ħ²)[U′ψ + (U − E)ψ′]. The terms containing U − E cancel, leaving

Π′ = −U′ψ².

Summed over occupied states, this is again a pressure gradient equal to −nU′. In the uniform bulk the summed flux is P_b. At a hard wall ψ = 0, and the surface flux is (ħ²/2m)ψ′² summed over states. It is small when the depletion barrier keeps electrons away from the wall. Equation (4) then survives, with this flux in place of P_s.

A self-consistent Schrödinger–Poisson calculation shows how small the remainder is. It used an 80 nm slab with hard walls, equal bending at both surfaces and a 0.2 nm grid. It gave N_s = 9.21×10¹² cm⁻² at a bending of 0.700 eV, the same as the pressure formula to the digits quoted.

**7. The opposite limit**

Expansion (5) needs η ≪ 1 and a depleted surface. For very small V the surface pressure must be kept. In the local gas model, with derivatives taken in the bulk,

P_s = P(μ − V) = P_b − N_D V + (1/2)(dn/dμ)V² + …

Substitution in (4) cancels the terms linear in V:

N_s = (V/e)√(ε dn/dμ).

The surface charge is now linear in V, as expected for linear screening, instead of varying as √V. Using the depletion formula in this regime would give the wrong power law.

The linear law belongs to the local gas model. The hard wall of section 6 repels electrons even when the bands are almost flat: in the example, N_s is still about 1.5×10¹² cm⁻² at a bending of 0.005 eV.

**8. Reading the kink density**

With surface spacing a/√2, the 2x4 cell has area 8(a/√2)² = 4a² = 1.277 nm². The corrected density is 0.0921 nm⁻², so there are 0.0921 × 1.277 = 0.118 charged kinks per cell, or one per 8.5 cells. The typical spacing 1/√N_s is 3.3 nm. Such a surface is heavily kinked, but most of its cells can remain free of kinks.

The wording "0.7 eV" matters. If it meant the depth of the surface Fermi level below the surface band edge, the bending would be 0.700 + 0.250 = 0.950 eV and N_s would be 1.10×10¹³ cm⁻². If half the kinks were uncharged, the original bending would require 1.84×10¹³ kinks per cm².

The averaged sheet also hides lateral variation. For a surface wavenumber k, the potential energy due to one kink electron obeys U_k″ = k²U_k. Put a grounded plane at w = N_s/N_D = 9.21 nm, and let the potential decay into vacuum. Gauss's law at the surface, with ε₀ the vacuum permittivity, requires ε₀kU_k(0) − εU_k′(0) = e², hence

U_k(z) = e² sinh[k(w − z)] / {k[ε₀ + ε coth(kw)] sinh(kw)}.

For independently placed kinks the variance is N_s∫₀^∞ U_k² k dk/(2π). Numerical integration gives an rms energy of 0.07 eV at depth 4.6 nm, where the self-consistent mean bending is 0.25 eV. (A parabola ending sharply at w would give only 0.15 eV there, but it also falls short of 0.7 eV at the surface.) The mean relation is unchanged in this linear model with a fixed depletion edge, but the local bending varies by more than a quarter of its mean at that depth. Ordered kinks would vary less. Random donors, omitted from this figure, contribute slightly more than the kinks: about 0.08 eV at the same depth in the same linear model, or about 0.11 eV together with the kinks if the two are placed independently.

**9. Comparison with real GaAs**

The permittivity, mass and lattice constant are typical of GaAs, but a net donor density of 10¹⁹ cm⁻³ is high for silicon doping. Some silicon atoms occupy As sites and act as acceptors, so the net density can fall well below the silicon concentration. Halving the net density at fixed bending lowers N_s to 6.7×10¹² cm⁻². This is the largest reduction among the effects sized here.

Band nonparabolicity acts the other way. With the dispersion E(1 + αE) = ħ²k²/(2m) and a rough α = 0.6 eV⁻¹, the zero-temperature P/n falls from 0.101 to 0.085 eV. At 300 K it falls from 0.105 to 0.089 eV, and N_s rises from 9.21×10¹² to 9.33×10¹² cm⁻². At a growth temperature of 850 K, with bending and material parameters held fixed, the parabolic model gives 9.0×10¹² cm⁻². That fall should not be expected in real GaAs, because the model omits the L valleys, about 0.29 eV above the band edge. Including them as a second parabolic band with a density-of-states mass of 0.56 free-electron masses gives about 9.3×10¹² cm⁻² at both 300 K and 850 K.

The surface field is eN_s/ε = 1.3 MV/cm. Even so, the bulk conduction edge remains 1.42 − 0.70 = 0.72 eV above the surface valence edge. These bands do not overlap in energy, so the averaged model has no direct interband tunnelling path between them. The estimate of about 10¹³ cm⁻² therefore stands for the stated net doping and bending, provided that each kink holds one electron and no other surface defect is charged.
